# Dipolar Coupling of Two Perpendicular Bits and Its Finite-Size Limit

## Problem

Two identical magnetic bits are flat circular disks of radius $R=20$ nm and thickness $t=2$ nm. They lie in the same plane with center spacing $d>2R$. Each is magnetized along its axis $z$, up or down, with $M_s=1.0$ MA/m. The effective anisotropy field, which already includes the disk's own demagnetizing field, is $B_k=0.20$ T, and the temperature is 300 K. These are round model parameters.

(a) Estimate the field that one bit produces at the other for $d=80$ nm, treating the source as a point dipole.

(b) Find the leading corrections due to the finite size of both disks.

(c) Find the spacing below which the inverse-cube formula is wrong by more than a chosen tolerance.

(d) Decide whether the disturbance, and the error in estimating it, matter for the stability of the stored bit.

The magnetization of each disk is taken as uniform and rigid in (a) to (c). In (d) the disturbed bit may rotate, but only as a whole. No other magnetic layers are present. SI units are used.

## Solution

### (a) The point-dipole estimate

The moment of one disk is magnetization times volume:

$$m=\pi R^2 t M_s=\pi(20\times10^{-9})^2(2\times10^{-9})(1.0\times10^{6})=2.513\times10^{-18}\ \mathrm{A\,m^2}.$$

A point dipole $\mathbf m$ produces, at displacement $\mathbf r=r\hat{\mathbf r}$,

$$\mathbf B=\frac{\mu_0}{4\pi r^3}\left[3(\mathbf m\cdot\hat{\mathbf r})\hat{\mathbf r}-\mathbf m\right].$$

The neighbor lies in the plane perpendicular to $\mathbf m$, so $\mathbf m\cdot\hat{\mathbf r}=0$. For a source pointing up,

$$B_{\rm dip}=-\frac{\mu_0 m}{4\pi d^3}.$$

With $\mu_0/4\pi\approx10^{-7}$ T m/A and $d^3=5.12\times10^{-22}$ m³, this gives $B_{\rm dip}=-0.491$ mT. The minus sign means that an up bit pushes its neighbor down. The energy of two parallel bits is therefore positive,

$$U_{\rm dip}=-mB_{\rm dip}=\frac{\mu_0m^2}{4\pi d^3}=1.234\times10^{-21}\ \mathrm J,$$

and that of two antiparallel bits is $-U_{\rm dip}$.

### (b) Finite disks

**The field that counts.** The energy of the neighbor's magnetization $\mathbf M$ in the source's field is

$$U=-\int \mathbf M\cdot\mathbf B\,dV=-\mathbf m\cdot\mathbf B_{\rm av},$$

because a uniform $\mathbf M$ can be taken out of the integral. Here $\mathbf B_{\rm av}$ is the average over the neighbor's volume. Its in-plane part vanishes: the in-plane field of each source dipole is proportional to its vertical distance from the field point, so the field of the whole source, which is symmetric about the midplane, is odd in $z$. Only the $z$ component, called $B_{\rm av}$, remains. Define

$$K=\frac{B_{\rm av}}{B_{\rm dip}}=\frac{U}{U_{\rm dip}},$$

where $U$ is the energy of the parallel pair. The quantity $K-1$ is the finite-size correction relative to the point-dipole value.

**The energy as an integral over the faces.** Outside the source $\mathbf B=-\mu_0\nabla\phi$, where $\phi$ is the magnetic scalar potential. Inside the neighbor $\nabla\cdot\mathbf M=0$, so the divergence theorem gives

$$U=\mu_0\int\mathbf M\cdot\nabla\phi\,dV=\mu_0\oint\phi\,\mathbf M\cdot d\mathbf A.$$

The neighbor thus acts as two charged faces, $+M_s$ on top and $-M_s$ below. The source potential comes from the same kind of charges, $\phi=\frac{1}{4\pi}\int\sigma\,dA/r$. Let $\rho$ be the horizontal distance between a point on one disk and a point on the other. The top-top and bottom-bottom pairs have equal charges at distance $\rho$. The two mixed pairs have opposite charges at distance $\sqrt{\rho^2+t^2}$. Hence

$$U=\frac{\mu_0M_s^2}{4\pi}\int\!\!\int dA\,dA'\left[\frac{2}{\rho}-\frac{2}{\sqrt{\rho^2+t^2}}\right]. \tag{1}$$

Within the rigid model this holds for any $d>2R$.

**Expansion in thickness.** Using $(1+x)^{-1/2}=1-\frac{x}{2}+\frac{3x^2}{8}-\frac{5x^3}{16}+\dots$ with $x=t^2/\rho^2$,

$$\frac{2}{\rho}-\frac{2}{\sqrt{\rho^2+t^2}}=\frac{t^2}{\rho^3}-\frac{3t^4}{4\rho^5}+\frac{5t^6}{8\rho^7}-\dots \tag{2}$$

If $\rho$ is replaced by $d$ and only the first term is kept, (1) becomes $\mu_0M_s^2(\pi R^2)^2t^2/(4\pi d^3)=U_{\rm dip}$, as it should. Dividing (1) by this value gives

$$K=\frac{d^3}{t^2}\left\langle\frac{2}{\rho}-\frac{2}{\sqrt{\rho^2+t^2}}\right\rangle, \tag{3}$$

where the brackets denote the average over both disks.

**Expansion in radius.** Let $g$ be a smooth function in the plane. Shift its argument by a vector of length $s$ and average over the direction of the shift. Odd orders of the Taylor series vanish. The mean of $\cos^2$ is $1/2$ and that of $\cos^4$ is $3/8$, so the second- and fourth-order terms, with their factors $1/2!$ and $1/4!$, give

$$1+\frac{s^2}{4}\nabla^2+\frac{s^4}{64}\nabla^4+\dots$$

acting on $g$. Over a disk the mean of $s^2$ is $R^2/2$ and the mean of $s^4$ is $R^4/3$. One disk average is therefore $1+\frac{R^2}{8}\nabla^2+\frac{R^4}{192}\nabla^4+\dots$ Both disks must be averaged, and their points are independent, so this operator acts twice:

$$\left(1+\frac{R^2}{8}\nabla^2+\frac{R^4}{192}\nabla^4\right)^2
=1+\frac{R^2}{4}\nabla^2+\frac{5R^4}{192}\nabla^4+\dots,$$

since $\frac1{64}+\frac2{192}=\frac5{192}$.

In the plane, $\nabla^2g=g''+g'/\rho$, so

$$\nabla^2\rho^{-n}=[n(n+1)-n]\rho^{-n-2}=n^2\rho^{-n-2}.$$

Thus $\nabla^2\rho^{-3}=9\rho^{-5}$, $\nabla^4\rho^{-3}=225\rho^{-7}$ and $\nabla^2\rho^{-5}=25\rho^{-7}$. Averaging the terms of (2) through order $d^{-7}$ gives

$$\left\langle\frac{t^2}{\rho^3}\right\rangle=t^2\left[\frac1{d^3}+\frac{9R^2}{4d^5}+\frac{375R^4}{64d^7}\right],$$

$$-\frac34\left\langle\frac{t^4}{\rho^5}\right\rangle=-\frac{3t^4}{4}\left[\frac1{d^5}+\frac{25R^2}{4d^7}\right],\qquad
\frac58\left\langle\frac{t^6}{\rho^7}\right\rangle=\frac{5t^6}{8d^7}.$$

Multiplying the sum by $d^3/t^2$, as (3) requires,

$$K=1+\frac{C_2}{d^2}+\frac{C_4}{d^4}+O(d^{-6}), \tag{4}$$

$$C_2=\frac{9R^2-3t^2}{4},\qquad C_4=\frac{375R^4}{64}-\frac{75R^2t^2}{16}+\frac{5t^4}{8}.$$

**Meaning of the signs.** Width strengthens the coupling because $\nabla^2\rho^{-3}>0$. The second derivative of $\rho^{-3}$ is $12\rho^{-5}$ along the line of centers and $-3\rho^{-5}$ across it, so spreading the elements along the line raises the average more than spreading them sideways lowers it. Thickness weakens it at leading order for two reasons. Two elements at different heights are farther apart, and they no longer sit exactly side by side, the arrangement in which parallel dipoles a given distance apart repel most strongly. For a small height difference $z$ at horizontal distance $\rho$, their energy falls by the fraction $9z^2/(2\rho^2)$, one third of it from the distance and two thirds from the orientation.

The two effects cancel in $C_2$ when $t=\sqrt3R$. Then

$$C_4=\frac{375-900+360}{64}R^4=-\frac{165}{64}R^4,$$

and the correction falls as $d^{-4}$. Such a cylinder, slightly shorter than it is wide, resembles a point dipole at large distance much more closely than a thin disk of the same radius does. For taller cylinders $C_2<0$, and the point formula overestimates the distant coupling.

For very thin disks a stronger statement holds. Since $\nabla^2\rho^{-3}>0$, the average of $\rho^{-3}$ over a circle grows with the circle's radius as long as the origin $\rho=0$ stays outside. For $d>2R$ it does stay outside in both successive disk averages. Each average therefore raises the value, and the point formula underestimates the coupling at every such spacing.

**Numbers at 80 nm.** The two correction terms in (4) are 0.1402 and 0.0227, so the series gives $K\approx1.163$. Numerical integration of (3) gives $K=1.168$. Therefore

$$B_{\rm av}=1.168\times(-0.491\ \mathrm{mT})=-0.573\ \mathrm{mT}.$$

The point formula is low by 16.8% of its own value, or by $1-1/1.168=14.4\%$ of the full value.

**Why the center field is not enough.** At the neighbor's center, each source face lies at a vertical distance $t/2$. The two faces contribute equally to the vertical field, giving

$$B_{\rm center}=-\frac{\mu_0M_s}{4\pi}\int\frac{t\,dA}{(\rho^2+t^2/4)^{3/2}}.$$

The integrand is $t\rho^{-3}\left(1-\frac{3t^2}{8\rho^2}+\dots\right)$, and only the source is averaged, with the operator $1+R^2\nabla^2/8$. Hence

$$\frac{B_{\rm center}}{B_{\rm dip}}=1+\frac{9R^2-3t^2}{8d^2}+O(d^{-4}).$$

This is half the leading correction in (4); the other half comes from the extent of the disturbed bit. At 80 nm the center field is $-0.528$ mT, roughly midway between the point value and the average.

### (c) Where the inverse-cube law fails

The correction grows smoothly as the disks approach, so a breakdown spacing has meaning only with a tolerance $\varepsilon$. Measure the error relative to the point-dipole value, as in (b), and set $K-1=\varepsilon$. (Relative to the full field, the error is $1-1/K$, which reaches 10% at $4.8R$ instead of the $5.0R$ found below.) Keeping only $C_2$,

$$d_\varepsilon\approx\sqrt{\frac{9R^2-3t^2}{4\varepsilon}}\;\longrightarrow\;\frac{1.5R}{\sqrt\varepsilon}\quad(t\ll R). \tag{5}$$

For $\varepsilon=0.10$ this gives

$$d_\varepsilon\approx\sqrt{\frac{9(20)^2-3(2)^2}{0.40}}\ \mathrm{nm}=94.7\ \mathrm{nm}.$$

The next term can be included by writing $y=1/d^2$. Then $C_4y^2+C_2y-\varepsilon=0$, and the positive root, for $C_4>0$ as here, is

$$y=\frac{-C_2+\sqrt{C_2^2+4C_4\varepsilon}}{2C_4}.$$

It gives $d_\varepsilon=99.5$ nm. Solving $K-1=\varepsilon$ with the full integral gives 100.1 nm, or $5.0R$.

| Tolerance $\varepsilon$ | Estimate (5), nm | Full integral, nm | Full $d/R$ |
|---:|---:|---:|---:|
| 1% | 299.5 | 301.2 | 15.1 |
| 5% | 133.9 | 137.8 | 6.9 |
| 10% | 94.7 | 100.1 | 5.0 |
| 20% | 67.0 | 74.5 | 3.7 |
| 50% | 42.4 | 53.7 | 2.7 |

For these thin disks, a useful rule is that 10% accuracy needs a center spacing of about five radii, which leaves an edge-to-edge gap of about three radii. Accuracy of 1% needs about fifteen radii. A gap that merely exceeds the disk diameter does not guarantee 10% accuracy.

Estimate (5) is itself a far-field result. It is good for small $\varepsilon$, but at 50% it is too short by about 11 nm. The spacing table shows the same trend:

| $d$, nm | $B_{\rm dip}$, mT | $B_{\rm av}$, mT | Full $K$ | Series (4) |
|---:|---:|---:|---:|---:|
| 45 | −2.758 | −5.545 | 2.010 | 1.670 |
| 60 | −1.164 | −1.577 | 1.355 | 1.321 |
| 80 | −0.491 | −0.573 | 1.168 | 1.163 |
| 100 | −0.251 | −0.277 | 1.100 | 1.099 |
| 150 | −0.0745 | −0.0776 | 1.042 | 1.042 |

At 45 nm the edge gap is 5 nm and the actual coupling is twice the point estimate. The two-term series misses a substantial part of the increase, so (3) should be integrated directly there.

### (d) Does the disturbance matter?

Let the disturbed bit start up, at angle $\theta=0$ from $z$, and rotate as a whole. In a vertical field $B$ its energy is

$$E(\theta)=E_b\sin^2\theta-mB\cos\theta,\qquad E_b=\frac{mB_k}{2}.$$

With $c=\cos\theta$ and $b=B/B_k$, this becomes $E=E_b(1-c^2-2bc)$. For $|b|<1$ its maximum is at $c=-b$, with value $E_b(1+b^2)$. The starting value at $c=1$ is $-2bE_b$. The barrier is the difference,

$$\Delta E=E_b(1+b^2+2b)=E_b(1+b)^2.$$

An up neighbor gives $b=-h$ and a down neighbor gives $b=+h$, where $h=|B_{\rm av}|/B_k$. Thus

$$\Delta E_{\rm down}-\Delta E_{\rm up}=E_b[(1+h)^2-(1-h)^2]=4hE_b=2m|B_{\rm av}|. \tag{6}$$

The subscripts name the neighbor's state. At 80 nm,

$$h=\frac{0.573\ \mathrm{mT}}{200\ \mathrm{mT}}=0.0029,\qquad E_b=60.7\,k_BT.$$

The barriers are $60.3\,k_BT$ beside an up neighbor and $61.0\,k_BT$ beside a down neighbor. Their difference is $0.70\,k_BT$.

If thermal escape follows an Arrhenius law with the same attempt time in both cases, the lifetimes differ by the factor $e^{0.696}=2.0$. The field is tiny compared with $B_k$, yet reversing the neighbor changes the lifetime twofold, because the lifetime responds to $m|B_{\rm av}|/k_BT$ rather than to $h$ alone. The stored bit nevertheless remains stable in this model: either neighbor state shifts the barrier by only about 0.6% of its isolated value, and a factor of two is small beside the Arrhenius factor of about $e^{60}$. These figures are for a single neighbor. In an array the fields of all neighbors add. On a square array of pitch 80 nm the four nearest neighbors alone give a lifetime ratio of $2.0^4\approx16$. With all other bits up the field is about 4.8 mT and the barrier falls by about 5%, to about $58\,k_BT$; the lifetime ratio between all-down and all-up surroundings is then about 360.

The point formula would give a barrier difference of $2U_{\rm dip}/k_BT=2(1.234)/4.142=0.60$ and a lifetime ratio of about 1.8. At this spacing the inverse-cube law therefore fails a 10% test of the field, but still gives a serviceable estimate of the effect on retention. Because the field error enters an exponent, this does not carry over to closer bits: at 45 nm the point formula gives a lifetime ratio of about 30, against about 800 from the full field. The acceptable spacing depends on which quantity is required and how accurately.

These conclusions belong to uniform disks that reverse coherently. For a disk of this size that assumption is marginal and depends on the exchange stiffness, which the model leaves out. At 10 pJ/m a domain wall swept across the disk crosses a barrier of at most about $55\,k_BT$, below the coherent value, while at 15 to 20 pJ/m such a wall path is no lower than coherent rotation. If the magnetization tilts near the edges, or if reversal starts in a small region, the local field and its variation across the disk matter, and $B_{\rm av}$ alone no longer determines the barrier. That limitation is separate from the failure of the point-dipole formula, and integrating (3) does not remove it. The numerical output below gives the remaining digits and spacings.

## Values computed for the example and the checks

```
Radius R = 20.0 nm, thickness t = 2.0 nm
Main center spacing d = 80.0 nm
Magnetization Ms = 1.00 MA/m
Anisotropy field Bk = 0.20 T, temperature T = 300 K
Moment m = 2.5133e-18 A m^2
Point-dipole field B_dip = -0.4909 mT
Volume-averaged field B_av = -0.5733 mT
Field at neighbor center = -0.5276 mT
K = 1.16784, center ratio = 1.07492 (no unit)
d^-2 term at main d = 0.14016 (no unit)
d^-4 term at main d = 0.02271 (no unit)
Far-field center/average correction = 0.4995 (no unit)
Mean Bx, upper half of neighbor = 0.01250 mT
Point pair energy U_dip = 1.2337e-21 J
Full pair energy U = 1.4408e-21 J = 0.3478 kT
Thermal energy kT = 4.1419e-21 J
Isolated barrier Eb = 2.5133e-19 J = 60.679 kT
h = |B_av|/Bk = 0.002866 (no unit)
Barrier, neighbor up = 60.331 kT
Barrier, neighbor down = 61.027 kT
Barrier difference = 0.6957 kT
Lifetime ratio down/up = 2.0051 (no unit)
Spacing table: d (nm), B_dip (mT), B_av (mT), K, series K
     45   -2.7581   -5.5449   2.0104   1.6698
     50   -2.0106   -3.3025   1.6425   1.5076
     60   -1.1636   -1.5770   1.3553   1.3209
     80   -0.4909   -0.5733   1.1678   1.1629
    100   -0.2513   -0.2765   1.1002   1.0990
    150   -0.0745   -0.0776   1.0418   1.0417
    200   -0.0314   -0.0321   1.0230   1.0230
Breakdown: tolerance (%), d (nm) leading, two-term, full; full d/R
     1   299.50   301.21   301.23   15.061
     5   133.94   137.56   137.78    6.889
    10    94.71    99.54   100.09    5.005
    20    66.97    73.17    74.46    3.723
    50    42.36    50.29    53.70    2.685
Thin-disk breakdown d/R at 1% = 15.087 (no unit)
Thin-disk breakdown d/R at 10% = 5.013 (no unit)
Measured remainder order = 6.011 (no unit)
Measured order at t = sqrt(3) R = 4.001 (no unit)
```
